# Delta-SCF silicon 2p shifts from SiH4 to SiF4: verification in Python

```python
# Result under test: Si 2p binding energies of SiH(4-n)F(n), n = 0..4, from
# I(n) = E(2p hole) - E(ground), and the near-additivity I(n)-I(0) ~ n*constant.
# Symbols: eps = 2p orbital energy, R = -eps - I = relaxation energy,
# phi = electrostatic potential at the Si nucleus (own nucleus excluded),
# D(n) = departure of I(n) from the straight line joining n = 0 and n = 4.
# Hartree-Fock, fixed nuclei, no relativity. Lengths in nm, energies in eV.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = constants.physical_constants['Hartree energy in eV'][0]
ALPHA = constants.fine_structure
NAMES = ['SiH4', 'SiH3F', 'SiH2F2', 'SiHF3', 'SiF4']
SI_H, SI_F = 0.148, 0.157
VERTICES = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]]) / np.sqrt(3)
# inequivalent hole directions and their weights in the average over 2p
HOLES = [[((0, 0, 1), 3)],
         [((1, 1, 1), 1), ((1, -1, 0), 2)],
         [((0, 0, 1), 1), ((1, 1, 0), 1), ((1, -1, 0), 1)],
         [((-1, 1, -1), 1), ((1, 0, -1), 2)],
         [((0, 0, 1), 3)]]


def uncontract(shells, momenta):
    kept = [s for s in shells if s[0] not in momenta]
    primitives = sorted({(s[0], row[0]) for s in shells if s[0] in momenta
                         for row in s[1:]})
    return kept + [[l, [exponent, 1.0]] for l, exponent in primitives]


def basis_set(level, symbol):
    if level == 'small':
        return gto.basis.load('def2-svp', symbol)
    shells = gto.basis.load('def2-tzvp', symbol)
    if level == 'main':
        shells = [s for s in shells if s[0] < 3]
    if symbol == 'Si':
        shells = uncontract(shells, (1,) if level == 'main' else (0, 1, 2, 3))
    return shells


def molecule(n, level='main', si_f=SI_F, angle=None):
    directions = VERTICES.copy()
    if angle is not None:  # F-Si-F angle in degrees, for n = 2 only
        half = np.radians(angle) / 2
        s, c = np.sin(half) / np.sqrt(2), np.cos(half)
        directions[:2] = [[s, s, c], [-s, -s, c]]
    atoms = [('Si', (0.0, 0.0, 0.0))]
    for k, d in enumerate(directions):
        length = si_f if k < n else SI_H
        atoms.append(('F' if k < n else 'H', tuple(10 * length * d)))
    symbols = {a[0] for a in atoms}
    return gto.M(atom=atoms, unit='Angstrom', verbose=0,
                 basis={s: basis_set(level, s) for s in symbols})


def ground_state(mol, fitted=True):
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit(auxbasis='def2-universal-jkfit')
    mf.conv_tol = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def hole_state(ground, n, direction, removed=1.0, fitted=True):
    """Remove a number of beta electrons from the Si 2p orbital along direction."""
    mol, mo = ground.mol, ground.mo_coeff
    trio = slice(n + 2, n + 5)  # above Si 1s, n F 1s orbitals and Si 2s
    dipole = np.einsum('xij,i,jk->xk', mol.intor('int1e_r'), mo[:, 0], mo[:, trio])
    weights = np.array(direction, float) @ dipole
    weights /= np.linalg.norm(weights)
    target = mo[:, trio] @ weights
    eps_ground = weights**2 @ ground.mo_energy[trio]
    projected = target @ ground.get_ovlp()
    pairs = mol.nelectron // 2
    mf = scf.UHF(mol)
    if fitted:
        mf = mf.density_fit(with_df=ground.with_df)
    mf.conv_tol = 1e-7
    mf.max_cycle = 60

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros_like(mo_energy)
        occ[:, :pairs] = 1.0
        place = np.argmax(abs(projected @ mo_coeff[1]))
        occ[1, place] = 1.0 - removed
        return occ

    mf.get_occ = occupations
    half = np.array(ground.make_rdm1()) / 2
    mf.kernel(np.array([half, half - removed * np.outer(target, target)]))
    assert mf.converged
    overlap = abs(projected @ mf.mo_coeff[1])
    place = np.argmax(overlap)
    assert overlap[place] > 0.9
    return {'I': (mf.e_tot - ground.e_tot) * EV, 'eps': mf.mo_energy[1][place] * EV,
            'eps_ground': eps_ground * EV, 'density': np.array(mf.make_rdm1())}


def first_hole(n, level, **geometry):
    ground = ground_state(molecule(n, level, **geometry))
    return hole_state(ground, n, HOLES[n][0][0])['I']


def inverse_cube(mol, orbitals):
    """<r^-3> about the origin for a set of three p orbitals."""
    with mol.with_rinv_origin(np.zeros(3)):
        m = mol.intor('int1e_prinvxp', comp=3)
    block = np.einsum('xij,ia,jb->xab', m, orbitals, orbitals)
    return np.sqrt(np.sum(block**2) / 6)


def correlation(mol, grids, densities):
    count, energy, _ = dft.numint.NumInt().nr_uks(mol, grids, ',PBE', densities)
    return float(np.sum(count)), energy * EV


# The spin-orbit integral is checked on one Gaussian p shell by quadrature.
a = 1.3
probe = gto.M(atom='H 0 0 0', basis={'H': [[1, [a, 1.0]]]}, spin=1, verbose=0)
radial = (quad(lambda r: r * np.exp(-2 * a * r * r), 0, np.inf)[0]
          / quad(lambda r: r**4 * np.exp(-2 * a * r * r), 0, np.inf)[0])
assert abs(inverse_cube(probe, np.eye(3)) / radial - 1) < 1e-6

# Explicit pair sums on the tetrahedron: quadratic in n, known second difference.
w = {0: 0.37, 1: -0.21, 2: 0.83}  # arbitrary HH, HF, FF pair terms
site = {0: 0.11, 1: 1.29}
sums = []
for n in range(5):
    ligand = [1] * n + [0] * (4 - n)
    sums.append(sum(site[x] for x in ligand)
                + sum(w[x + y] for x, y in itertools.combinations(ligand, 2)))
assert np.allclose(np.diff(sums, 2), w[0] - 2 * w[1] + w[2])
assert np.allclose(np.diff(sums, 3), 0)

# Main series
I, eps, phi, corr, spread, first, split = [], [], [], [], [], [], {}
for n in range(5):
    mol = molecule(n)
    ground = ground_state(mol)
    trio = slice(n + 2, n + 5)
    holes = [hole_state(ground, n, d) for d, _ in HOLES[n]]
    energies = np.array([h['I'] for h in holes])
    I.append(np.average(energies, weights=[g for _, g in HOLES[n]]))
    spread.append(np.ptp(energies))
    first.append(energies[0])
    eps.append(np.mean(ground.mo_energy[trio]) * EV)
    density = np.array(ground.make_rdm1())
    with mol.with_rinv_origin(np.zeros(3)):
        electrons = np.sum(density * mol.intor('int1e_rinv'))
    distances = np.linalg.norm(mol.atom_coords()[1:], axis=1)
    phi.append((np.sum(mol.atom_charges()[1:] / distances) - electrons) * EV)
    grids = dft.gen_grid.Grids(mol)
    grids.level = 1
    grids.build()
    n0, c0 = correlation(mol, grids, np.array([density / 2, density / 2]))
    n1, c1 = correlation(mol, grids, holes[0]['density'])
    assert abs(n0 - mol.nelectron) < 0.02 and abs(n1 - mol.nelectron + 1) < 0.02
    corr.append(c1 - c0)
    if n in (0, 4):
        r3 = inverse_cube(mol, ground.mo_coeff[:, trio])
        split[n] = 1.5 * ALPHA**2 / 2 * 14 * r3 * EV
    if n == 0:
        turned = hole_state(ground, 0, (1, 1, 1))['I'] - energies[0]
        plain = ground_state(mol, fitted=False)
        fit_error = energies[0] - hole_state(plain, 0, (0, 0, 1), fitted=False)['I']
    if n == 1:
        turned_e = hole_state(ground, 1, (1, 1, -2))['I'] - energies[1]
    if n in (0, 2):  # integral of the orbital energy over the occupation
        middle = hole_state(ground, n, HOLES[n][0][0], removed=0.5)
        simpson = -(holes[0]['eps_ground'] + 4 * middle['eps'] + holes[0]['eps']) / 6
        assert abs(simpson - energies[0]) < 0.05
        if n == 0:
            path = (holes[0]['eps_ground'], middle['eps'], holes[0]['eps'], simpson)

I, eps, phi, corr = map(np.array, (I, eps, phi, corr))
R = -eps - I
counts = np.arange(5)


def chord_departure(values):
    return values - values[0] - counts * (values[4] - values[0]) / 4


shift, steps, D = I - I[0], np.diff(I), chord_departure(I)
D_initial, D_relax = chord_departure(-eps), chord_departure(-R)
slope, intercept = np.polyfit(counts, I, 1)
rms = np.sqrt(np.mean((I - intercept - slope * counts)**2))
second = I[2] - 2 * I[1] + I[0]
single_miss = I - (I[0] + counts * steps[0])
pair_miss = single_miss - counts * (counts - 1) / 2 * second
ratio = (eps[0] - eps[1:]) / (phi[1:] - phi[0])

assert np.all(R > 0) and np.all(steps > 0)
assert np.max(abs(D)) < 0.1 * shift[4]
assert np.all(abs(ratio - 1) < 0.2)
assert abs(turned) < 0.03 and abs(turned_e) < 0.03
assert abs(fit_error) < 0.02

# Basis convergence, always comparing the same hole direction
small = {n: first_hole(n, 'small') for n in (0, 2, 4)}
large = {n: first_hole(n, 'large') for n in (0, 1, 2)}
mid_main = first[2] - (first[0] + first[4]) / 2
mid_small = small[2] - (small[0] + small[4]) / 2
change_I0 = large[0] - first[0]
change_step = (large[1] - large[0]) - (first[1] - first[0])
change_second = (large[2] - 2 * large[1] + large[0]) - (first[2] - 2 * first[1] + first[0])
assert abs(mid_main - mid_small) < 0.25
assert abs(change_I0) < 1.0 and abs(change_step) < 0.2 and abs(change_second) < 0.2

# Geometry effects in the small basis
relaxed = {}
scan = np.array([0.154, 0.158, 0.162])
for n in (2, 4):
    e = [ground_state(molecule(n, 'small', si_f=x)).e_tot for x in scan]
    p = np.polyfit(scan - 0.158, np.array(e) - e[1], 2)
    relaxed[n] = 0.158 - p[1] / (2 * p[0])
    assert p[0] > 0 and 0.150 < relaxed[n] < 0.166
moved = {n: first_hole(n, 'small', si_f=relaxed[n]) - small[n] for n in (2, 4)}
tetrahedral = np.degrees(np.arccos(-1 / 3))
bent = first_hole(2, 'small', angle=tetrahedral - 2) - small[2]

print(f'Bond lengths used: Si-H {SI_H:.3f} nm, Si-F {SI_F:.3f} nm')
print('Molecule: I, shift, -eps, R (all eV)')
for n in range(5):
    print(f'  {NAMES[n]:7s}{I[n]:9.3f}{shift[n]:8.3f}{-eps[n]:9.3f}{R[n]:8.3f}')
print('Molecule: spread of I over hole directions, e*(phi-phi(SiH4)) (eV)')
for n in range(5):
    print(f'  {NAMES[n]:7s}{spread[n]:8.3f}{phi[n] - phi[0]:9.3f}')
print('Ratio of -eps shift to e*phi shift, n=1..4:', np.round(ratio, 3))
print('Increment per added F, n=1..4 (eV):', np.round(steps, 3))
print(f'Mean increment (I(4)-I(0))/4: {shift[4] / 4:.3f} eV')
print('D(n), n=0..4 (eV):', np.round(D, 3))
print('  initial-state part (eV):', np.round(D_initial, 3))
print('  relaxation part (eV):', np.round(D_relax, 3))
print(f'Largest |D| / total shift: {100 * np.max(abs(D)) / shift[4]:.2f} percent')
print(f'Least-squares slope {slope:.3f} eV per F, rms residual {rms:.3f} eV')
print(f'Pair coefficient b = I(2)-2I(1)+I(0): {second:.3f} eV')
print('I minus n*first increment rule, n=2,3,4 (eV):', np.round(single_miss[2:], 3))
print('I minus pair-rule prediction, n=3,4 (eV):', np.round(pair_miss[3:], 3))
print('SiH4 2p orbital energy at occupation 1, 1/2, 0 (eV):', np.round(path[:3], 3))
print(f'SiH4 I from orbital energies: {path[3]:.3f} eV')
print(f'Hole turned to 111 in SiH4: {turned:.4f} eV; within e pair, SiH3F: {turned_e:.4f} eV')
print(f'Density-fitting error of I, SiH4: {fit_error:.5f} eV')
print(f'Midpoint departure, z hole: small basis {mid_small:.3f} eV, main {mid_main:.3f} eV')
print(f'Larger minus main basis: I(SiH4) {change_I0:.3f} eV')
print(f'  first increment, axial hole: {change_step:.3f} eV')
print(f'  second difference, first-listed holes: {change_second:.3f} eV')
print(f'Relaxed Si-F length: SiH2F2 {relaxed[2]:.4f} nm, SiF4 {relaxed[4]:.4f} nm')
print(f'  change of I: SiH2F2 {moved[2]:.3f} eV, SiF4 {moved[4]:.3f} eV')
print(f'  change of midpoint departure: {moved[2] - moved[4] / 2:.3f} eV')
print(f'F-Si-F closed by 2 degrees in SiH2F2: change of I {bent:.3f} eV')
print('PBE correlation part of I, n=0..4 (eV):', np.round(corr, 3))
print('  its contribution to D(n) (eV):', np.round(chord_departure(corr), 3))
print(f'Bare-nucleus 2p spin-orbit splitting: SiH4 {split[0]:.3f} eV, SiF4 {split[4]:.3f} eV')
assert 0.3 < split[0] < 1.5 and abs(split[4] - split[0]) < 0.03
print('ALL CHECKS PASSED')
```

It prints:

```
Bond lengths used: Si-H 0.148 nm, Si-F 0.157 nm
Molecule: I, shift, -eps, R (all eV)
  SiH4     106.965   0.000  115.063   8.098
  SiH3F    108.327   1.361  116.121   7.795
  SiH2F2   109.671   2.706  117.168   7.497
  SiHF3    111.026   4.061  118.243   7.216
  SiF4     112.491   5.526  119.431   6.940
Molecule: spread of I over hole directions, e*(phi-phi(SiH4)) (eV)
  SiH4      0.000    0.000
  SiH3F     0.069    1.207
  SiH2F2    0.104    2.398
  SiHF3     0.085    3.619
  SiF4      0.000    4.972
Ratio of -eps shift to e*phi shift, n=1..4: [0.877 0.878 0.879 0.879]
Increment per added F, n=1..4 (eV): [1.361 1.345 1.355 1.465]
Mean increment (I(4)-I(0))/4: 1.381 eV
D(n), n=0..4 (eV): [ 0.    -0.02  -0.057 -0.083  0.   ]
  initial-state part (eV): [ 0.    -0.034 -0.079 -0.097  0.   ]
  relaxation part (eV): [0.    0.014 0.022 0.013 0.   ]
Largest |D| / total shift: 1.51 percent
Least-squares slope 1.375 eV per F, rms residual 0.032 eV
Pair coefficient b = I(2)-2I(1)+I(0): -0.017 eV
I minus n*first increment rule, n=2,3,4 (eV): [-0.017 -0.023  0.081]
I minus pair-rule prediction, n=3,4 (eV): [0.027 0.181]
SiH4 2p orbital energy at occupation 1, 1/2, 0 (eV): [-115.063 -106.949  -98.935]
SiH4 I from orbital energies: 106.966 eV
Hole turned to 111 in SiH4: -0.0066 eV; within e pair, SiH3F: 0.0001 eV
Density-fitting error of I, SiH4: 0.00046 eV
Midpoint departure, z hole: small basis -0.126 eV, main -0.057 eV
Larger minus main basis: I(SiH4) -0.201 eV
  first increment, axial hole: -0.075 eV
  second difference, first-listed holes: -0.002 eV
Relaxed Si-F length: SiH2F2 0.1595 nm, SiF4 0.1570 nm
  change of I: SiH2F2 0.092 eV, SiF4 0.002 eV
  change of midpoint departure: 0.091 eV
F-Si-F closed by 2 degrees in SiH2F2: change of I -0.001 eV
PBE correlation part of I, n=0..4 (eV): [1.037 1.086 1.126 1.166 1.21 ]
  its contribution to D(n) (eV): [ 0.     0.005  0.002 -0.001  0.   ]
Bare-nucleus 2p spin-orbit splitting: SiH4 0.716 eV, SiF4 0.717 eV
ALL CHECKS PASSED
```
